# Why Restricted MP2 Falls Linearly for Stretched Minimal-Basis H2: a program that tests the result

The molecular numbers use the small basis STO-3G, so they illustrate the point and are not converged values.

```python
"""Restricted MP2 for stretched H2 in a minimal basis (one s function per atom).

Result under test, for bond length R beyond the overlap region:
    gap = eps_u - eps_g = 1/R,    K = (gu|gu) = (U - 1/R)/2,
    E2  = -K^2/(2 gap) = -(U R - 1)^2/(8 R),   slope -> -U^2/8.
U: repulsion (aa|aa) of two electrons in one atomic function a.
g, u: bonding and antibonding orbitals; eps: their Hartree-Fock energies.
D = 2 gap: zeroth-order cost of the double excitation gg -> uu.
W: first-order change of that cost; E3: third-order energy.
Atomic units (hartree, bohr) throughout.
"""
import numpy as np
from scipy import constants
from scipy.integrate import cumulative_trapezoid, trapezoid
from scipy.optimize import brentq
from pyscf import gto, scf, mp

ALPHA = 8 / (9 * np.pi)   # best single-Gaussian exponent for a hydrogen atom
BASES = {"STO-3G": "sto-3g", "one Gaussian": {"H": [[0, [ALPHA, 1.0]]]}}


def atom_data(basis):
    """Atomic energy, and U by radial quadrature of the orbital density."""
    atom = gto.M(atom="H 0 0 0", basis=basis, spin=1, verbose=0)
    energy = (atom.intor("int1e_kin") + atom.intor("int1e_nuc"))[0, 0]
    r = np.linspace(0.0, 20.0, 20001)
    points = np.zeros((r.size, 3))
    points[:, 2] = r
    density = atom.eval_gto("GTOval_sph", points)[:, 0] ** 2
    charge = cumulative_trapezoid(4 * np.pi * r**2 * density, r, initial=0)
    assert abs(charge[-1] - 1) < 1e-6
    return energy, 2 * trapezoid(4 * np.pi * r * density * charge, r)


def series_from_eigenvalue(h0, h_full, radius=0.01, n_points=32):
    """Taylor coefficients of the reference eigenvalue of h0 + x(h_full-h0)."""
    coefficients = np.zeros(4, dtype=complex)
    for k in range(n_points):
        x = radius * np.exp(2j * np.pi * (k + 0.5) / n_points)
        values, vectors = np.linalg.eig(h0 + x * (h_full - h0))
        value = values[np.argmax(abs(vectors[0]))]
        coefficients += value * x ** (-np.arange(4.0)) / n_points
    return coefficients.real


def hydrogen_molecule(R, basis):
    """Symmetry-adapted RHF, MP2 and full two-electron matrix at distance R."""
    mol = gto.M(atom=[["H", (0, 0, -R / 2)], ["H", (0, 0, R / 2)]],
                basis=basis, unit="Bohr", symmetry=True, verbose=0)
    mf = scf.RHF(mol)
    mf.irrep_nelec = {"A1g": 2}
    mf.conv_tol = 1e-12
    mf.kernel()
    assert mf.converged
    C = np.asarray(mf.mo_coeff)
    eps = np.asarray(mf.mo_energy)
    h = C.T @ mf.get_hcore() @ C
    eri = np.einsum("pqrs,pi,qj,rk,sl->ijkl", mol.intor("int2e"), C, C, C, C)
    one = np.eye(2)
    h_full = (np.kron(h, one) + np.kron(one, h)
              + eri.transpose(0, 2, 1, 3).reshape(4, 4))
    h_zero = np.kron(np.diag(eps), one) + np.kron(one, np.diag(eps))
    K = eri[0, 1, 0, 1]
    return {
        "eps": eps, "gap": eps[1] - eps[0], "K": K,
        "h_split": h[1, 1] - h[0, 0],
        "W": eri[0, 0, 0, 0] + eri[1, 1, 1, 1] - 4 * eri[0, 0, 1, 1] + 2 * K,
        "E2": mp.MP2(mf).kernel()[0],
        "FCI": np.linalg.eigvalsh(h_full)[0] - h_full[0, 0],
        "RHF": mf.e_tot, "h_zero": h_zero, "h_full": h_full,
        "E_nuc": mol.energy_nuc(),
    }


def asymptotic_E2(R, U):
    return -(U * R - 1) ** 2 / (8 * R)


distances = [1.4, 3.0, 5.0, 10.0, 20.0, 40.0, 80.0]
results, atoms, slopes = {}, {}, {}
for name, basis in BASES.items():
    E_at, U = atoms[name] = atom_data(basis)
    for R in distances:
        m = results[name, R] = hydrogen_molecule(R, basis)
        D = 2 * m["gap"]
        # Perturbation energies: eigenvalue expansion against formulas.
        c = series_from_eigenvalue(m["h_zero"], m["h_full"])
        m["E3"] = c[3]
        assert abs(c[0] + c[1] + m["E_nuc"] - m["RHF"]) < 1e-8
        assert abs(c[2] - m["E2"]) < 1e-6
        assert abs(m["E2"] + m["K"] ** 2 / D) < 1e-8
        assert abs(c[3] - m["K"] ** 2 * m["W"] / D**2) < 1e-6
        if R >= 20:
            # Large-distance laws against the actual calculation.
            assert abs(m["h_split"]) < 1e-8
            assert abs(m["gap"] - 1 / R) < 1e-8
            assert abs(m["K"] - (U - 1 / R) / 2) < 1e-5
            assert abs(m["eps"][0] - (E_at + U / 2 - 0.5 / R)) < 1e-5
            assert abs(m["eps"][1] - (E_at + U / 2 + 0.5 / R)) < 1e-5
            assert abs(m["W"] + 2 / R) < 1e-8
            assert abs(m["E2"] - asymptotic_E2(R, U)) < 1e-4
            assert abs(m["E3"] / m["E2"] - 1) < 1e-5
            assert abs(m["FCI"] + (U - 1 / R) / 2) < 1e-5
            total = 2 * E_at + 0.75 * U - U**2 * R / 8 - 5 / (8 * R)
            assert abs(m["RHF"] + m["E2"] - total) < 1e-4
    slopes[name] = (results[name, 80.0]["E2"] - results[name, 40.0]["E2"]) / 40
    # The secant differs from the limit by 1/(8*40*80), about 4e-5.
    assert abs(slopes[name] + U**2 / 8) < 6e-5

# Distance at which MP2 begins to exceed the full-CI correlation energy.
def overshoot(R):
    m = hydrogen_molecule(R, "sto-3g")
    return m["E2"] - m["FCI"]


assert overshoot(3.0) > 0 > overshoot(12.0)
R_cross = brentq(overshoot, 3.0, 12.0, xtol=1e-6)

# Contrast: unrestricted reference with one electron on each atom.
E_at, U = atoms["STO-3G"]
R_u = 20.0
mol_u = gto.M(atom=[["H", (0, 0, 0)], ["H", (0, 0, R_u)]],
              basis="sto-3g", unit="Bohr", verbose=0)
uhf = scf.UHF(mol_u)
uhf.kernel(dm0=np.array([np.diag([1.0, 0.0]), np.diag([0.0, 1.0])]))
assert uhf.converged
gap_u = uhf.mo_energy[0][1] - uhf.mo_energy[0][0]
E2_u = mp.UMP2(uhf).kernel()[0]
assert abs(uhf.e_tot - 2 * E_at) < 1e-7
assert abs(gap_u - U) < 1e-5
assert abs(E2_u) < 1e-8

hartree_eV = constants.value("Hartree energy in eV")
bohr_A = constants.value("Bohr radius") * 1e10
print("H2, STO-3G; energies in hartree, R in bohr")
print(f"atomic energy E_at = {E_at:.5f} hartree")
print(f"on-site repulsion U = {U:.5f} hartree")
print("R      gap       K         E2         E2 large-R law")
for R in distances:
    m = results["STO-3G", R]
    print(f"{R:4.1f}  {m['gap']:.5f}  {m['K']:.5f}  {m['E2']:.5f}"
          f"  {asymptotic_E2(R, U):.5f}")
print("R      E3        full-CI corr.   h_uu-h_gg   K/D (no unit)")
for R in distances:
    m = results["STO-3G", R]
    split = round(m["h_split"], 6) + 0.0
    print(f"{R:4.1f}  {m['E3']:.5f}  {m['FCI']:.5f}  {split:.6f}"
          f"  {m['K'] / (2 * m['gap']):.4f}")
print("R      RHF total   RHF+MP2 total")
for R in distances:
    m = results["STO-3G", R]
    print(f"{R:4.1f}  {m['RHF']:.5f}  {m['RHF'] + m['E2']:.5f}")
print(f"two separate atoms, 2 E_at = {2 * E_at:.5f} hartree")
m = results["STO-3G", 20.0]
print(f"R = 20 bohr: eps_g = {m['eps'][0]:.5f} hartree")
print(f"R = 20 bohr: eps_u = {m['eps'][1]:.5f} hartree")
print(f"R = 20 bohr: W = {m['W']:.5f} hartree")
for name in BASES:
    U_b = atoms[name][1]
    print(f"{name}: U = {U_b:.5f} hartree")
    print(f"  limiting slope -U^2/8 = {-U_b**2 / 8:.5f} hartree/bohr")
    print(f"  MP2 slope, 40 to 80 bohr = {slopes[name]:.5f} hartree/bohr")
print(f"single-Gaussian exponent = {ALPHA:.5f} bohr^-2")
print(f"STO-3G limiting slope = {-U**2 / 8 * hartree_eV / bohr_A:.3f} eV/angstrom")
print(f"MP2 overshoots full CI beyond R = {R_cross:.3f} bohr")
print(f"large-R estimate of that distance, 5/U = {5 / U:.3f} bohr")
print(f"unrestricted, R = {R_u:.0f} bohr: gap = {gap_u:.5f} hartree")
print(f"unrestricted, R = {R_u:.0f} bohr: |E2| = {abs(E2_u):.1e} hartree")
print("all assertions hold")
```

Output:

```
H2, STO-3G; energies in hartree, R in bohr
atomic energy E_at = -0.46658 hartree
on-site repulsion U = 0.77461 hartree
R      gap       K         E2         E2 large-R law
 1.4  1.24847  0.18126  -0.01316  -0.00064
 3.0  0.53583  0.23512  -0.05158  -0.07302
 5.0  0.24144  0.28773  -0.17145  -0.20636
10.0  0.10011  0.33730  -0.56824  -0.56887
20.0  0.05000  0.36230  -1.31263  -1.31263
40.0  0.02500  0.37480  -2.80955  -2.80955
80.0  0.01250  0.38105  -5.80805  -5.80806
R      E3        full-CI corr.   h_uu-h_gg   K/D (no unit)
 1.4  -0.00485  -0.02056  0.777195  0.0726
 3.0  -0.02975  -0.09988  0.211650  0.2194
 5.0  -0.14137  -0.24847  0.035430  0.5959
10.0  -0.56762  -0.33719  0.000089  1.6847
20.0  -1.31263  -0.36230  0.000000  3.6230
40.0  -2.80955  -0.37480  0.000000  7.4961
80.0  -5.80805  -0.38105  0.000000  15.2421
R      RHF total   RHF+MP2 total
 1.4  -1.11671  -1.12987
 3.0  -0.88528  -0.93686
 5.0  -0.68642  -0.85787
10.0  -0.59597  -1.16421
20.0  -0.57086  -1.88350
40.0  -0.55836  -3.36791
80.0  -0.55211  -6.36017
two separate atoms, 2 E_at = -0.93316 hartree
R = 20 bohr: eps_g = -0.10428 hartree
R = 20 bohr: eps_u = -0.05428 hartree
R = 20 bohr: W = -0.10000 hartree
STO-3G: U = 0.77461 hartree
  limiting slope -U^2/8 = -0.07500 hartree/bohr
  MP2 slope, 40 to 80 bohr = -0.07496 hartree/bohr
one Gaussian: U = 0.60021 hartree
  limiting slope -U^2/8 = -0.04503 hartree/bohr
  MP2 slope, 40 to 80 bohr = -0.04499 hartree/bohr
single-Gaussian exponent = 0.28294 bohr^-2
STO-3G limiting slope = -3.857 eV/angstrom
MP2 overshoots full CI beyond R = 6.598 bohr
large-R estimate of that distance, 5/U = 6.455 bohr
unrestricted, R = 20 bohr: gap = 0.77461 hartree
unrestricted, R = 20 bohr: |E2| = 1.5e-58 hartree
all assertions hold
```
